# Interstitial supersaturation maintained by clusters, from binding free energy and detailed balance

## One long rod

Take a rod-shaped cluster of self-interstitials in silicon. Its two ends cost a fixed free energy, and every further interstitial adds the same amount $g$. Free interstitials surround it at concentration $C_I$. Let $C_I^*$ be their concentration when the crystal is in equilibrium with its surface, and let $S=C_I/C_I^*$ be the supersaturation.

In a dilute solution, a free interstitial has chemical potential $\mu=kT\ln S$, with the zero at $S=1$. Moving one onto the rod changes the free energy by $g-kT\ln S$. The rod neither gains nor loses on average when this vanishes:

$$S=e^{g/kT}.$$

With $g=0.654$ eV and $kT=0.0925$ eV (800 °C), $S\approx1.18\times10^3$. If $g\to0$, the added atoms are as well placed as atoms of perfect crystal, and $S\to1$.

The argument leaves open what happens when $g$ depends on size, when many sizes coexist, and when a nearby surface drains the interstitials.

## Any size: counting states

Let $G_n$ be the formation free energy of a cluster of $n$ interstitials, measured from perfect crystal in equilibrium with its surface. It includes vibrations and internal degeneracy (orientations, shapes), but not the entropy of placing the cluster among the $N$ sites of the crystal.

For $M_n$ clusters of size $n$, all dilute, the placements number $N^{M_n}/M_n!$. With $\ln M!\approx M\ln M-M$, the free energy is

$$F=\sum_n M_n\left[G_n+kT\left(\ln\frac{M_n}{N}-1\right)\right].$$

Minimize $F$ with the total $\sum_n nM_n$ held fixed, using $\mu$ as multiplier. Since $\partial F/\partial M_n=G_n+kT\ln(M_n/N)$, the condition is $G_n+kT\ln(M_n/N)=n\mu$. With $N_s$ sites per volume and $S=e^{\mu/kT}$, the concentrations are

$$C_n=N_sS^ne^{-G_n/kT},\qquad C_I^*=N_se^{-G_1/kT}.$$

Define the incremental binding free energy and the incremental formation free energy:

$$G_b(n)=G_{n-1}+G_1-G_n,\qquad g_n=G_n-G_{n-1}=G_1-G_b(n).$$

Positive $G_b$ means that attachment is favourable at the reference concentration of one interstitial per site. Neighbouring equilibrium populations obey $C_n/C_{n-1}=Se^{-g_n/kT}$.

This ratio was tested by enumerating every state of a lattice gas on a ring of 14 sites, with $G_1=9kT$, a neighbour bond of $3kT$ and $S=8$. For $n=2$ and $n=3$ it holds within 0.5%; the dilute law neglects site exclusion.

Equilibrium requires a finite total: for constant $g$ the populations must fall with size, so $S<e^{g/kT}$. Within this range, the fixed total number of interstitials in a closed crystal selects $S$. Implantation leaves a total far above that of equilibrium at $S=1$, so $S>1$.

## Capture fixes emission

Around an absorbing sphere of radius $r$, steady diffusion carries the same inward current $K$ through every shell of radius $\rho$: $4\pi\rho^2D_I\,dC/d\rho=K$. Integration gives $C(\rho)=C_I-K/(4\pi D_I\rho)$. Setting $C(r)=0$ yields

$$K=\beta C_I,\qquad \beta=4\pi rD_I.$$

Write $\beta_n$ for a cluster of size $n$, and $\varepsilon_n$ for its emission rate. At equilibrium each link between $n-1$ and $n$ balances separately, $\beta_{n-1}C_IC_{n-1}=\varepsilon_nC_n$. Insert the equilibrium concentrations:

$$\varepsilon_n=\beta_{n-1}\frac{N_sSe^{-G_1/kT}\,N_sS^{n-1}e^{-G_{n-1}/kT}}{N_sS^ne^{-G_n/kT}}
=\beta_{n-1}N_se^{-G_b(n)/kT}.$$

The powers of $S$ cancel. The emission rate is therefore a property of the cluster and remains valid away from equilibrium, provided the cluster relaxes internally between events.

A barrier to capture reduces $\beta_{n-1}$ and $\varepsilon_n$ by one common factor. This was tested on a particle in a spherical well of radius $a$, with potential $-15kT+2kT(\rho/a)^2$ inside and an absorbing sphere at $20a$. The lowest decay rate of the diffusion equation, divided by the detailed-balance value, is 0.9999. Adding a barrier of $2kT$ between $a$ and $1.2a$ slows escape to 0.472 of its former rate, and the ratio remains 0.9999.

For the silicon example take $r=3$ nm, $D_I=1.76\times10^{-7}$ cm²/s, $N_s=5\times10^{22}$ cm⁻³ and $G_b=2.176$ eV. Then $\beta=6.64\times10^{-13}$ cm³/s, and

$$\varepsilon=(6.64\times10^{-13})(5\times10^{22})\,e^{-2.1763/0.09248}\ \mathrm{s^{-1}}\approx2.0\ \mathrm{s^{-1}}.$$

## Three meanings of balance

The net rate per volume from $n-1$ to $n$ is

$$J_n=\beta_{n-1}C_IC_{n-1}-\varepsilon_nC_n
=\beta_{n-1}C_I^*\left[SC_{n-1}-e^{g_n/kT}C_n\right],$$

because $N_se^{-G_b(n)/kT}=C_I^*e^{g_n/kT}$. If $J_n=0$ and the two populations are equal,

$$S_n=e^{g_n/kT}=\exp\left[\frac{G_1-G_b(n)}{kT}\right].$$

For a single cluster, balance means instead that capture by size $n$ equals emission from size $n$. Then $\beta_nC_I=\varepsilon_n$, and $S=(\beta_{n-1}/\beta_n)S_n$. If the capture radius grows as $\sqrt n$, the extra factor at $n=100$ is 0.995. The distinction matters more for very small clusters.

For a whole population, count the free interstitials. Forming a dimer uses two and any other link uses one, so clusters change $C_I$ at the rate $-2J_2-\sum_{n\ge3}J_n$. Substituting $J_n$ and shifting the index of the capture terms gives

$$C_I^*\left[\sum_{n\ge2}(1+\delta_{n2})\beta_{n-1}e^{g_n/kT}C_n-S\sum_{n\ge2}\beta_nC_n-2S\beta_1C_I\right].$$

The last term, capture of free interstitials by each other, is negligible when they are far fewer than the clusters. In the example there are $3\times10^{12}$ free interstitials and $1.25\times10^{17}$ clusters per cm³. The population is then in balance with the solution at

$$S_{\rm cl}=\frac{\sum_{n\ge2}(1+\delta_{n2})\beta_{n-1}e^{g_n/kT}C_n}{\sum_{n\ge2}\beta_nC_n}.$$

For constant $g$ and $\beta$ this is $e^{g/kT}(1+C_2/N_c)$, where $N_c=\sum_{n\ge2}C_n$. With few dimers it returns the result for one rod.

**When $g_n$ falls with size.** A cluster grows if $S>(\beta_{n-1}/\beta_n)e^{g_n/kT}$. If this threshold decreases with $n$ in a closed system, large clusters can grow at the expense of small ones, and $S$ changes with the sizes present. As a test, the equations for all sizes were integrated in a closed system with $g_n/kT=4+6n^{-1/3}$ and $\beta_n=4\pi rD_In^{1/3}$. Between 1 s and 200 s the mean size rose from 20 to 116.5, and $S$ fell from 501 to 203. At both times $S$ agrees with the weighted mean within 0.2%. The single-size formula at the final mean size gives 187, about 8% below the integrated value: a broad population is not fully described by its mean size.

## Adding a surface

Place $N_A$ clusters per area in a thin sheet of width $w$ at depth $R$. Let the surface hold $S=1$, and neglect loss into the bulk. The free interstitials in the sheet obey

$$wC_I^*\frac{dS}{dt}=4\pi rD_IN_AC_I^*(S_{\rm cl}-S)-\frac{D_IC_I^*}{R}(S-1).$$

Divide by $4\pi rD_IN_AC_I^*$ and define

$$\kappa=\frac{1}{4\pi rRN_A},\qquad \tau=\frac{w}{4\pi rD_IN_A}.$$

This gives $\tau\,dS/dt=S_{\rm cl}+\kappa-(1+\kappa)S$, whose steady value is

$$S=\frac{S_{\rm cl}+\kappa}{1+\kappa}.$$

For $\kappa\to0$ the clusters control the solution; for $\kappa\to\infty$ the surface does, and $S\to1$. With $R=100$ nm and $N_A=5\times10^{11}$ cm⁻²,

$$\kappa=\frac{1}{4\pi(3\times10^{-7})(10^{-5})(5\times10^{11})}=0.053,$$

so $S=(1175.5+0.053)/1.0531\approx1116$. For $w=40$ nm, $\tau=12$ µs. Starting from $S=1$, the integrated equations reach the fraction $1-e^{-(1+\kappa)}$ of the steady value at $t=\tau$, within 1%. These equations assume a linear profile between sheet and surface at every moment. Diffusion needs a time of order $R^2/D_I\approx0.6$ ms to establish that profile, so $\tau$ describes only the exchange with the clusters. With loss into the bulk neglected, the full approach to the steady state takes less than a millisecond. Filling a deep bulk would still leave $S$ about 1% below its final value after 3 ms.

The clusters can maintain a nearly steady $S$ because two times are widely separated. Each cluster emits 2.00 interstitials per second and captures $2.00\times1116/1176=1.90$. Its net loss is 0.10 per second, so 100 interstitials last about 1000 s, while the solution adjusts within milliseconds.

## Until the clusters are gone

Let $Q$ be the number of interstitials per area stored in clusters. Neglecting the small free stock, $dQ/dt=-D_IC_I^*(S-1)/R$. Integrate over complete dissolution:

$$\int(S-1)\,dt=\frac{QR}{D_IC_I^*}.$$

At fixed $Q$, $R$, $D_I$ and $C_I^*$, the binding free energy sets the height and duration of the enhancement, but not this integral. With $Q=5\times10^{13}$ cm⁻² and $C_I^*=2.56\times10^9$ cm⁻³,

$$\frac{(5\times10^{13})(10^{-5})}{(1.761\times10^{-7})(2.56\times10^9)}\ \mathrm{s}=1.11\times10^6\ \mathrm{s}.$$

Dividing by $S-1=1115$ gives a lifetime of 995 s. The full size distribution was integrated with constant $g$ and $\beta$, starting with 100 interstitials in each cluster. The time integral agrees with the law within 0.3%. The course is:

| time (s) | $S$ | clusters left | dose left |
|---:|---:|---:|---:|
| 100 | 1116 | 1.000 | 0.900 |
| 300 | 1115 | 0.965 | 0.699 |
| 600 | 1091 | 0.678 | 0.400 |
| 900 | 981 | 0.263 | 0.115 |

Sizes spread because emission and capture are random events. If they are independent, the variance after 300 s is about $(2.00+1.90)\times300\approx1170$, a spread of 34 interstitials. Some clusters therefore vanish well before the mean lifetime.

Even so, $S$ has dropped by only 12% when 74% of the clusters have gone. The reason lies in $\kappa$, which is inversely proportional to the surviving number. At 900 s it is $0.053/0.263=0.20$, and the steady formula gives $S=978$, against 981 from the integration.

The remaining 0.3% has the size of the dimer term. Clusters vanish at a rate of about $\varepsilon C_2$. The average loss between 600 s and 900 s, divided by the number left at 900 s and by $\varepsilon$, gives $C_2/N_c\approx0.003$.

The table assumes that the capture radius stays at 3 nm while a cluster dissolves. If the radius shrinks with the cluster, emission slows as well and more clusters survive at a given time, while the change in $S$ depends on how fast the radius shrinks. For $r\propto n^{1/3}$ or $r\propto\sqrt n$, $S$ is lower by less than 4% up to 900 s; for $r\propto n$, closer to a rod that shortens at fixed width, it is lower by 7% at 600 s and by 15% at 900 s.

For boron, take a rough equilibrium diffusivity $D_B=4\times10^{-17}$ cm²/s at 800 °C. If boron moves entirely through interstitials and stays at the cluster depth, its diffusivity is $SD_B$. Since $S\gg1$ for almost the whole lifetime, $S$ may be replaced by $S-1$, and the diffusion length is

$$\sqrt{2D_B\int(S-1)\,dt}=\sqrt{2(4\times10^{-17})(1.11\times10^6)}\ \mathrm{cm}=94\ \mathrm{nm}.$$

Equilibrium diffusion for 995 s gives 2.8 nm. Since 94 nm is close to the depth of the sheet, boron would enter the region where $S$ falls towards the surface. The figure is a scale for the broadening, not a profile width.

## Changing the temperature

Write $G_1=H_1-Ts_1$ and $G_b=H_b-Ts_b$, with constant enthalpies and entropies. Then

$$\ln S_n=\frac{H_1-H_b}{kT}-\frac{s_1-s_b}{k},\qquad
\frac{d\ln S_n}{d(1/kT)}=H_1-H_b.$$

The example has $H_1=3.2$ eV, $H_b=2.5$ eV, $s_1=4k$ and $s_b=3.5k$. At 700, 800 and 900 °C, $S_{\rm cl}$ is about 2560, 1180 and 620. It falls on heating because $H_1>H_b$; equal enthalpies would remove the temperature dependence. The lifetime varies as $1/(D_IC_I^*S)$, so its activation energy is close to $H_b+E_m$, which is 4.3 eV with the migration energy $E_m=1.8$ eV of the example. Reported values for the dissolution of {311} defects are lower, about 3.6 to 3.8 eV, so in real silicon $S$ falls more steeply on heating than these three numbers.

## Giving the sheet a width

Let the clusters fill the layer from depth $d$ to $d+w$ uniformly, with no flux through the back face. Steady diffusion and exchange with the clusters give

$$\lambda^2\frac{d^2S}{dx^2}=S-S_{\rm cl},\qquad \lambda^2=\frac{w}{4\pi rN_A}.$$

The solution with zero slope at the back is $S=S_{\rm cl}-B\cosh[(d+w-x)/\lambda]$. At the front its slope, $(B/\lambda)\sinh(w/\lambda)$, must equal $(S_f-1)/d$, the slope of the linear profile to the surface. Eliminating $B$ through $S_{\rm cl}-S_f=B\cosh(w/\lambda)$,

$$\frac{S_{\rm cl}-S_f}{\lambda}\tanh\frac w\lambda=\frac{S_f-1}{d}
\quad\Rightarrow\quad
S_f=\frac{S_{\rm cl}+\kappa_w}{1+\kappa_w},\quad
\kappa_w=\frac\lambda d\coth\frac w\lambda.$$

For $w\ll\lambda$, $\coth(w/\lambda)\approx\lambda/w$, and $\kappa_w\to1/(4\pi rdN_A)$, the sheet result. For $w\gg\lambda$, $\kappa_w\to\lambda/d$: clusters near the front supply most of the loss.

The example has $\lambda=14.6$ nm, so a 40 nm layer is not thin. With $d=80$ nm, $\kappa_w=0.184$, and $S$ is 993 at the front and 1152 at the back. A finite-difference solution agrees with both within 0.1%. The initial surface flux is 11% above the sheet value, because the shorter path outweighs the lower $S_f$.

## Beside implanted silicon

The parameters are rough values for rod-like {311} defects in implanted silicon, where supersaturations of roughly hundreds to thousands are typical at such temperatures. The value of $S$ depends strongly on the assumption of a single, accurately known $g$. Real populations include small clusters and loops with other values, and an error of 0.1 eV changes $S$ by a factor of 2.95 at 800 °C. The value near 1100 is thus an order of magnitude for a real wafer. It is probably on the low side: after shallow implants of this dose, {311} defects are reported to decay roughly exponentially with a time constant of about a minute near 815 °C, whereas the example gives an almost linear loss over about 500 s at that temperature, and the gap widens on cooling.

Four other neglected effects are smaller for these numbers:

- **Carbon traps.** If each trap holds one interstitial, a filled region of depth $x$ advances as $C_T\,dx/dt=D_IC_I/x$. The trapped dose is $C_Tx=\sqrt{2D_IC_IC_Tt}$, or 6% of $Q$ for $C_T=10^{16}$ cm⁻³ over the lifetime. While $x<R$, for about the first second, the traps drain more than the surface does and $S$ is lower. Trap-free bulk takes up less than 0.1%.
- **Stress.** A stress of 100 MPa acting on 0.02 nm³ per interstitial shifts $g$ by 0.0125 eV, which changes $S$ by up to about 15%.
- **Doping.** With $10^{18}$ cm⁻³ acceptors and a rough $n_i=2\times10^{18}$ cm⁻³, $p/n_i=1.28$. The concentration of singly positive interstitials rises by 28% at fixed neutral concentration. Neutral clusters still fix the same neutral supersaturation, but the loss to the surface changes.
- **Overlapping capture fields.** Here $r/\lambda=0.21$. A screened profile $e^{-\rho/\lambda}/\rho$ raises $\beta$ by the factor $1+r/\lambda$. In the sheet model this lowers $\kappa$ to 0.044 and raises $S$ by about 1%.

The numerical output below gives the remaining digits.

## Computed values

```
Temperature 800 C = 1073.15 K, kT = 0.09248 eV
Site density 5.0e+22 cm^-3
Interstitial: enthalpy 3.2 eV, entropy 4.0 k, G_1 = 2.8301 eV
Binding: enthalpy 2.5 eV, entropy 3.5 k, G_b = 2.1763 eV
Incremental formation free energy g = 0.6538 eV
D prefactor 50.0 cm2/s, migration 1.8 eV, D_I = 1.761e-07 cm2/s
Equilibrium concentration C_I* = 2.560e+09 cm^-3
Capture radius 3.0 nm, sheet depth 100 nm, layer width 40 nm
Clusters 5.0e+11 cm^-2, size 100, dose 5.0e+13 cm^-2
Emission rate per cluster 1.997 1/s
Cluster supersaturation S_cl = 1175.5
Free concentration at S_cl = 3.009e+12 cm^-3
Surface ratio kappa = 0.0531, S with surface = 1116.3
Relaxation time w/(4 pi r D N_A) = 12.05 microseconds
S_cl at 700 C = 2558.8
S_cl at 900 C = 616.6
Time (s), S integrated, S formula, clusters left, dose left (fractions)
     1    1116.3    1116.3   1.0000   0.9990
   100    1116.3    1116.4   1.0002   0.8995
   300    1114.6    1114.3   0.9650   0.6985
   600    1091.2    1090.2   0.6776   0.3998
   900     981.2     978.4   0.2631   0.1153
Less than 1 percent of dose left at 1045 s (5 s grid)
Lifetime estimate at constant S = 995 s
Integral of S-1: integrated 1.1094e+06 s, law 1.1094e+06 s
Boron D (rough) 4.0e-17 cm2/s, length sqrt(2 D integral) = 94.2 nm
Boron length without enhancement, same lifetime = 2.82 nm
Ripening test: S 500.6 -> 202.6, mean size 20.0 -> 116.5 (1 s -> 200 s)
Escape test, numeric/detailed balance: no barrier 0.99991, barrier 0.99991
Escape slowed by a 2 kT barrier to 0.472
Effect of 0.1 eV in g: factor 2.95 in S
Layer: screening length 14.6 nm, front depth 80 nm, kappa_w = 0.1836
Layer: S front 993.3, S back 1152.2, surface flux / sheet flux = 1.112
Overlap of capture fields r/lambda = 0.206
Carbon 1e+16 cm^-3 traps a dose fraction 0.063
Loss into trap-free bulk, dose fraction 8.53e-04
Stress 100 MPa x 0.02 nm3 = 0.0125 eV, factor 1.145 in S
Acceptors 1e+18, n_i (rough) 2e+18 cm^-3: p/n_i = 1.281
Capture-radius factor sqrt((n-1)/n) at n = 100: 0.9950
```
